# Saturation of the ballistic current from a three-dimensional parabolic emitter: verification in Python

```python
"""
Ballistic current from a zero-temperature parabolic 3D emitter.
Result under test, with perfect transmission and a fixed emitter band edge:
    I = G_S * (V - e V^2 / (2 E_F))   for 0 <= e V <= E_F
    I = G_S * E_F / (2 e)             for e V >= E_F
G_S = (2 e^2/h) * A * k_F^2/(4 pi): Sharvin conductance; A: contact area;
E_F, k_F: emitter Fermi energy and wave vector; V: bias; e: charge magnitude.
Tests use hbar = e = 1. The worked example uses SI internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, jn_zeros

nodes, weights = np.polynomial.legendre.leggauss(48)


def gauss_points(lower, upper):
    half = 0.5 * (upper - lower)
    return lower + half * (nodes + 1), half * weights


def reduced_current(bias_over_fermi):
    """Derived law: I divided by G_S E_F/e."""
    u = min(bias_over_fermi, 1.0)
    return u - 0.5 * u**2


def direct_current_density(bias, fermi, mass_e, mass_c, depth):
    """Emitter minus collector flux, each integrated over its own k-space."""
    prefactor = 2 / (2 * np.pi)**3
    k_fermi = np.sqrt(2 * mass_e * fermi)
    forward = 0.0
    for kz, wz in zip(*gauss_points(0, k_fermi)):
        kp, wp = gauss_points(0, np.sqrt(k_fermi**2 - kz**2))
        forward += wz * np.sum(wp * 2 * np.pi * kp * kz / mass_e)
    backward = 0.0
    if bias < fermi:
        kp_max = np.sqrt(2 * mass_e * (fermi - bias))
        for kp, wp in zip(*gauss_points(0, kp_max)):
            # The electron must have positive longitudinal energy in the emitter.
            low = np.sqrt(2 * mass_c * (depth + bias)
                          + kp**2 * (mass_c / mass_e - 1))
            high = np.sqrt(2 * mass_c * (fermi + depth) - kp**2)
            kz, wz = gauss_points(low, high)
            backward += wp * 2 * np.pi * kp * np.sum(wz * kz / mass_c)
    return prefactor * (forward - backward)


# Test the whole current law, including unequal masses and band depths.
fermi_test = 0.7
for mass_e, mass_c, depth in [(1.0, 1.0, 0.0), (0.3, 1.1, 2.0)]:
    sharvin = 2 * mass_e * fermi_test / (4 * np.pi**2)
    for u in [0.05, 0.4, 0.8, 1.0, 1.7]:
        direct = direct_current_density(u * fermi_test, fermi_test,
                                        mass_e, mass_c, depth)
        assert np.isclose(direct, sharvin * fermi_test * reduced_current(u),
                          rtol=1e-8)
    for u in [0.2, 0.6, 1.4]:
        step = 1e-3 * fermi_test
        slope = (direct_current_density(u * fermi_test + step, fermi_test,
                                        mass_e, mass_c, depth)
                 - direct_current_density(u * fermi_test - step, fermi_test,
                                          mass_e, mass_c, depth)) / (2 * step)
        assert np.isclose(slope, sharvin * max(0, 1 - u), rtol=1e-6, atol=1e-9)

# Explicit sum over transverse modes of a large periodic cross-section.
radius = 80
integers = np.arange(-radius, radius + 1)
nx, ny = np.meshgrid(integers, integers)
mode_energy = (nx**2 + ny**2) / radius**2       # in units of E_F
continuum_modes = np.pi * radius**2
for u in [0.3, 0.7, 1.0, 1.5]:
    open_window = np.maximum(0, 1 - np.maximum(mode_energy, 1 - u))
    mode_sum = np.sum(open_window) / continuum_modes
    # Finite cross-section leaves a lattice-counting error below 0.3 percent.
    assert np.isclose(mode_sum, reduced_current(u), rtol=3e-3)

# Collector channels: a heavy mass leaves all open, a light one can close some.
rng = np.random.default_rng(4)
energies = rng.random(4000)
transverse = energies * rng.random(4000)
heavy_longitudinal = energies + 0.1 - transverse * (0.3 / 1.1)
light_longitudinal = energies + 0.1 - transverse * (1.0 / 0.3)
assert np.all(heavy_longitudinal > 0)
assert np.any(light_longitudinal < 0)

# Saturated flux equals 3/16 of density times Fermi velocity.
k_test = np.sqrt(2 * fermi_test)
k_points, k_weights = gauss_points(0, k_test)
density_test = np.sum(k_weights * k_points**2) / np.pi**2
saturated_test = direct_current_density(2 * fermi_test, fermi_test, 1, 1, 0)
assert np.isclose(saturated_test, 3 / 16 * density_test * k_test, rtol=1e-9)

# Neutral throat, assuming that all its forward states between the emitter
# band edge and the emitter Fermi level are filled: its band edge is lower
# than the emitter edge by x E_F. An emitter that narrows gradually and stays
# neutral cannot fill them all.
edge_drop = brentq(lambda x: (1 + x)**1.5 - x**1.5 - 2, 0, 5)
k_points, k_weights = gauss_points(k_test * np.sqrt(edge_drop),
                                   k_test * np.sqrt(1 + edge_drop))
cosines, cosine_weights = gauss_points(0, 1)
throat_density = (2 / (2 * np.pi)**3 * 2 * np.pi
                  * np.sum(k_weights * k_points**2) * np.sum(cosine_weights))
throat_flux = (2 / (2 * np.pi)**3 * 2 * np.pi
               * np.sum(k_weights * k_points**3)
               * np.sum(cosine_weights * cosines))
throat_factor = 1 + 2 * edge_drop
assert np.isclose(throat_density, density_test, rtol=1e-9)
assert np.isclose(throat_flux / saturated_test, throat_factor, rtol=1e-9)


def thermal_factor(t):
    """Saturated current at fixed density relative to T=0; t = kT/E_F."""
    root_energy = np.linspace(0, np.sqrt(3 + 45 * t), 60001)

    def moment(power, mu):
        occupation = expit((mu - root_energy**2) / t)
        return np.trapezoid(2 * root_energy**power * occupation, root_energy) \
            if hasattr(np, "trapezoid") else \
            np.trapz(2 * root_energy**power * occupation, root_energy)

    mu = brentq(lambda value: moment(2, value) - 2 / 3, -3, 2)
    return 2 * moment(3, mu)


assert np.isclose(thermal_factor(0.02) - 1, np.pi**2 * 0.02**2 / 6, rtol=0.02)

# Worked example: rough parameters of a metal contact to n-type InAs.
e, hbar, h = const.e, const.hbar, const.h
mass_ratio = 0.023
density_cm3 = 2e17
diameter_nm = 200.0
mobility_cm2 = 2e4
gap_eV = 0.41
permittivity = 15.0
metal_velocity = 1.4e6
temperature = 4.0

mass = mass_ratio * const.m_e
density = density_cm3 * 1e6
contact_radius = diameter_nm * 0.5e-9
area = np.pi * contact_radius**2
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
fermi_J = (hbar * k_fermi)**2 / (2 * mass)
fermi_eV = fermi_J / e
velocity = hbar * k_fermi / mass
mode_number = area * k_fermi**2 / (4 * np.pi)
conductance = 2 * e**2 / h * mode_number
saturation = conductance * fermi_eV / 2
effusion = 3 / 16 * e * density * velocity * area
assert np.isclose(saturation, effusion, rtol=1e-9)

# Kane band with the same density, hence the same Fermi wave vector.
alpha = 1 / gap_eV
kane_fermi = (-1 + np.sqrt(1 + 4 * alpha * fermi_eV)) / (2 * alpha)
kane_integral = quad(lambda energy: energy * (1 + alpha * energy),
                     0, kane_fermi)[0]
kane_factor = kane_integral / (fermi_eV**2 / 2)

# Exact transverse levels of a hard-wall disk.
ka = k_fermi * contact_radius
disk_modes, disk_sum = 0, 0.0
for angular in range(int(ka) + 1):
    zeros = jn_zeros(angular, int(ka / np.pi) + 4)
    zeros = zeros[zeros < ka]
    degeneracy = 1 if angular == 0 else 2
    disk_modes += degeneracy * len(zeros)
    disk_sum += degeneracy * np.sum(1 - (zeros / ka)**2)
disk_factor = disk_sum / (mode_number / 2)

# Smooth drop of height E_F; its 10-90 percent width is the screening length.
screening = np.sqrt(2 * permittivity * const.epsilon_0 * fermi_J
                    / (3 * e**2 * density))
step_width = k_fermi * screening / (2 * np.log(9))   # in units of 1/k_F


def step_reflection(energy):
    k_left, k_right = np.sqrt(energy), np.sqrt(energy + 1)
    return (np.sinh(np.pi * step_width * (k_right - k_left))
            / np.sinh(np.pi * step_width * (k_right + k_left)))**2


def integrated_reflection(energy):
    k_left, k_right = np.sqrt(energy), np.sqrt(energy + 1)
    end = 25 * step_width
    start = np.exp(1j * k_right * end)
    solution = solve_ivp(
        lambda z, y: [y[1], -(energy + expit(z / step_width)) * y[0]],
        (end, -end), [start, 1j * k_right * start], rtol=1e-9, atol=1e-11)
    psi, slope = solution.y[:, -1]
    incident = psi + slope / (1j * k_left)
    reflected = psi - slope / (1j * k_left)
    return abs(reflected / incident)**2


for energy in [0.03, 0.3]:
    assert np.isclose(integrated_reflection(energy), step_reflection(energy),
                      rtol=1e-4, atol=1e-7)
step_factor = 2 * quad(lambda x: (1 - x) * (1 - step_reflection(x)), 0, 1)[0]

# Abrupt velocity mismatch, normal incidence, from the matching equations.
reflected, transmitted = np.linalg.solve(
    np.array([[1.0, -1.0], [velocity, metal_velocity]]),
    np.array([-1.0, velocity]))
mismatch_transmission = metal_velocity / velocity * transmitted**2
assert np.isclose(mismatch_transmission + reflected**2, 1, rtol=1e-10)

mobility = mobility_cm2 * 1e-4
free_path = hbar * k_fermi * mobility / e
spreading = 1 / (density * e * mobility) / (4 * contact_radius)
thermal_4 = thermal_factor(const.k * temperature / fermi_J)
thermal_77 = thermal_factor(const.k * 77 / fermi_J)

print("INPUTS (rough, metal on n-InAs)")
print(f"effective mass = {mass_ratio:.3f} m_e")
print(f"electron density = {density_cm3:.1e} cm^-3")
print(f"contact diameter = {diameter_nm:.0f} nm")
print(f"mobility = {mobility_cm2:.0f} cm^2/Vs")
print(f"band gap = {gap_eV:.2f} eV")
print(f"relative permittivity = {permittivity:.0f}")
print(f"metal Fermi velocity = {metal_velocity:.2e} m/s")
print(f"temperature = {temperature:.0f} K")
print("IDEAL RESULT")
print(f"Fermi wave vector = {k_fermi * 1e-9:.4f} nm^-1")
print(f"Fermi energy = {fermi_eV * 1e3:.2f} meV")
print(f"Fermi velocity = {velocity:.3e} m/s")
print(f"contact area = {area * 1e4:.3e} cm^2")
print(f"continuum mode number = {mode_number:.2f}")
print(f"Sharvin conductance = {conductance * 1e3:.3f} mS")
print(f"Sharvin resistance = {1 / conductance:.1f} ohm")
print(f"contact resistivity = {area * 1e4 / conductance:.3e} ohm cm^2")
for bias_mV in [10, 25, 50, 100]:
    current = conductance * fermi_eV * reduced_current(bias_mV * 1e-3 / fermi_eV)
    ohmic = conductance * bias_mV * 1e-3
    print(f"V = {bias_mV} mV: I = {current * 1e6:.2f} uA,"
          f" G_S V = {ohmic * 1e6:.2f} uA")
print(f"saturation bias = {fermi_eV * 1e3:.2f} mV")
print(f"saturation current = {saturation * 1e6:.2f} uA")
print(f"saturation current density = {saturation / (area * 1e4):.3e} A/cm^2")
print(f"effusion current = {effusion * 1e6:.2f} uA")
print("NEGLECTED EFFECTS (factors multiply saturation current)")
print(f"thermal factor at 4 K = {thermal_4:.6f}")
print(f"thermal factor at 77 K = {thermal_77:.4f}")
print(f"Kane Fermi energy = {kane_fermi * 1e3:.2f} meV")
print(f"Kane-band factor = {kane_factor:.4f}")
print(f"k_F times contact radius = {ka:.2f}")
print(f"hard-wall disk modes = {disk_modes}")
print(f"hard-wall disk factor = {disk_factor:.4f}")
print(f"screening length = {screening * 1e9:.2f} nm")
print(f"smooth-drop factor at eV = E_F: {step_factor:.4f}")
print(f"metal-face transmission, V=0, normal = {mismatch_transmission:.4f}")
print(f"mean free path = {free_path * 1e9:.1f} nm")
print(f"diffusive estimate of spreading resistance = {spreading:.1f} ohm")
print(f"diffusive spreading voltage at saturation = {spreading * saturation * 1e3:.2f} mV")
print(f"power at saturation knee = {saturation * fermi_eV * 1e6:.2f} uW")
print(f"lower bound on impact-ionization bias = {(gap_eV - fermi_eV) * 1e3:.0f} mV")
print(f"valence-tunnelling onset bias = {(gap_eV + fermi_eV) * 1e3:.0f} mV")
print(f"fully fed neutral-throat edge drop / E_F = {edge_drop:.4f}")
print(f"fully fed neutral-throat edge drop = {edge_drop * fermi_eV * 1e3:.2f} meV")
print(f"fully fed neutral-throat current factor = {throat_factor:.4f}")
print(f"bias for that estimate = {(1 + edge_drop) * fermi_eV * 1e3:.1f} mV")
print("all assertions hold")
```

It prints:

```
INPUTS (rough, metal on n-InAs)
effective mass = 0.023 m_e
electron density = 2.0e+17 cm^-3
contact diameter = 200 nm
mobility = 20000 cm^2/Vs
band gap = 0.41 eV
relative permittivity = 15
metal Fermi velocity = 1.40e+06 m/s
temperature = 4 K
IDEAL RESULT
Fermi wave vector = 0.1809 nm^-1
Fermi energy = 54.22 meV
Fermi velocity = 9.106e+05 m/s
contact area = 3.142e-10 cm^2
continuum mode number = 81.83
Sharvin conductance = 6.340 mS
Sharvin resistance = 157.7 ohm
contact resistivity = 4.955e-08 ohm cm^2
V = 10 mV: I = 57.56 uA, G_S V = 63.40 uA
V = 25 mV: I = 121.96 uA, G_S V = 158.50 uA
V = 50 mV: I = 170.84 uA, G_S V = 317.01 uA
V = 100 mV: I = 171.88 uA, G_S V = 634.02 uA
saturation bias = 54.22 mV
saturation current = 171.88 uA
saturation current density = 5.471e+05 A/cm^2
effusion current = 171.88 uA
NEGLECTED EFFECTS (factors multiply saturation current)
thermal factor at 4 K = 1.000066
thermal factor at 77 K = 1.0242
Kane Fermi energy = 48.49 meV
Kane-band factor = 0.8627
k_F times contact radius = 18.09
hard-wall disk modes = 74
hard-wall disk factor = 0.8563
screening length = 12.24 nm
smooth-drop factor at eV = E_F: 0.9265
metal-face transmission, V=0, normal = 0.9551
mean free path = 238.2 nm
diffusive estimate of spreading resistance = 39.0 ohm
diffusive spreading voltage at saturation = 6.71 mV
power at saturation knee = 9.32 uW
lower bound on impact-ionization bias = 356 mV
valence-tunnelling onset bias = 464 mV
fully fed neutral-throat edge drop / E_F = 1.2896
fully fed neutral-throat edge drop = 69.92 meV
fully fed neutral-throat current factor = 3.5792
bias for that estimate = 124.1 mV
all assertions hold
```
